Dear colleague,

The kinetic pressure and the mean energy of your photoexcited carriers follow from one ratio of Fermi-Dirac integrals. Below I derive that ratio, its series at low density and its form at high density, and then evaluate all three for electrons and holes in silicon at the density you asked about.

## Premises and conventions

I treat the electrons as one gas and the holes as another, under four premises.

1. The carriers are independent particles. Coulomb and exchange energies are left out, so the pressure below is the kinetic pressure.
2. Each band is parabolic, with $g_v$ equivalent valleys and principal masses $m_1,m_2,m_3$. Band edges and masses stay fixed when the volume, the density or the temperature changes.
3. Each gas is in equilibrium within its own band at temperature $T$, with its own quasi-Fermi level.
4. The volume $V$ is large enough for sums over states to become integrals.

For electrons, the energy $E$ and the quasi-Fermi level $\mu$ are measured upward from the conduction band edge. For holes, both are measured downward from the valence band edge. The probability that a valence state is empty then has the same form as the probability that a conduction state is filled,

$$f=\frac{1}{1+e^{(E-\mu)/kT}},$$

so one derivation covers both gases. I write it for electrons. For holes, $N_c$ is replaced by the corresponding $N_v$.

The Fermi-Dirac integrals carry the gamma function in front:

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}},\qquad \eta=\frac{\mu}{kT}.$$

## Density of states and density

In one valley, the states with energy below $E$ fill an ellipsoid in wavevector space with semi-axes $\sqrt{2m_iE}/\hbar$. Its volume is $(4\pi/3)(2E/\hbar^2)^{3/2}\sqrt{m_1m_2m_3}$. Each unit of volume in wavevector space holds $V/(4\pi^3)$ states, both spins counted. With the density-of-states mass $m_d=(g_v^2m_1m_2m_3)^{1/3}$, the number of states below $E$ per unit volume of crystal is

$$\frac{1}{3\pi^2}\left(\frac{2m_dE}{\hbar^2}\right)^{3/2}.$$

Differentiating with respect to $E$ gives the density of states, which I write with the effective density of states $N_c$:

$$g(E)=\frac{2N_c}{\sqrt\pi}\,\frac{E^{1/2}}{(kT)^{3/2}},\qquad N_c=2\left(\frac{m_dkT}{2\pi\hbar^2}\right)^{3/2}.\tag{1}$$

The density is $n=\int_0^\infty g f\,dE$. Setting $x=E/kT$ and using $\Gamma(3/2)=\sqrt\pi/2$,

$$n=N_cF_{1/2}(\eta),\qquad u\equiv\frac{n}{N_c}=F_{1/2}(\eta).\tag{2}$$

At every $x$ the occupation rises with $\eta$, so $F_{1/2}$ rises steadily from zero without bound. A given density and temperature therefore fix one value of $\eta$.

## Mean energy

The energy density, counted from the band edge, is $U/V=\int_0^\infty E\,g f\,dE$. The same substitution gives

$$\frac UV=\frac{2}{\sqrt\pi}N_ckT\int_0^\infty\frac{x^{3/2}dx}{1+e^{x-\eta}}=\frac{2}{\sqrt\pi}\,\Gamma(5/2)\,N_ckT\,F_{3/2}(\eta).$$

Since $\Gamma(5/2)=3\sqrt\pi/4$, the prefactor is $\tfrac32$. Dividing by (2) gives the mean energy per carrier:

$$\frac UV=\frac32N_ckT\,F_{3/2}(\eta),\qquad \langle E\rangle=\frac32kT\,\frac{F_{3/2}(\eta)}{F_{1/2}(\eta)}.\tag{3}$$

## Pressure

For independent fermions the grand potential is a sum over states,

$$\Omega=-kT\sum_s\ln\left(1+e^{(\mu-E_s)/kT}\right).$$

The number of states in any energy interval is proportional to $V$, so $\Omega$ is proportional to $V$ at fixed $T$ and $\mu$. Hence $P=-(\partial\Omega/\partial V)_{T,\mu}=-\Omega/V$, or

$$P=kT\int_0^\infty g(E)\ln\left(1+e^{(\mu-E)/kT}\right)dE=\frac{2}{\sqrt\pi}N_ckT\int_0^\infty x^{1/2}\ln\left(1+e^{\eta-x}\right)dx.\tag{4}$$

Integrate by parts, with $x^{1/2}$ as the derivative of $\tfrac23x^{3/2}$. The boundary term vanishes at $x=0$ because of the power, and at infinity because the logarithm decays exponentially. The derivative of the logarithm is $-1/(1+e^{x-\eta})$. Therefore

$$P=\frac{2}{\sqrt\pi}\cdot\frac23\,\Gamma(5/2)\,N_ckT\,F_{3/2}(\eta)=N_ckT\,F_{3/2}(\eta)=\frac23\frac UV.\tag{5}$$

The factor $\tfrac23$ has a mechanical reading. For envelope functions periodic in a box of edge $L$, the allowed wavevectors measured from the valley centre scale as $1/L$. Each level then scales as $L^{-2}$, which is $V^{-2/3}$ for a uniform dilation. At fixed occupations, $-dU/dV=\tfrac23U/V$, in agreement with (5).

Dividing (5) by $nkT$ gives the ratio that controls both quantities:

$$\frac{P}{nkT}=\frac{F_{3/2}(\eta)}{F_{1/2}(\eta)},\qquad \langle E\rangle=\frac32\,\frac Pn.\tag{6}$$

## Two lower bounds

Differentiating (4) with respect to $\mu$ at fixed $T$ turns the logarithm into $f/kT$, so

$$\left(\frac{\partial P}{\partial\mu}\right)_T=\int_0^\infty g f\,dE=n.\tag{7}$$

This relation supplies the first bound. Because $\partial f/\partial\eta=f(1-f)<f$, we have $\partial n/\partial\eta<n$ at fixed temperature. Combining this with (7),

$$\left(\frac{\partial P}{\partial n}\right)_T=kT\,\frac{n}{\partial n/\partial\eta}>kT.$$

Both $P$ and $n$ vanish as $\eta\to-\infty$. Integrating upward from zero density gives $P>nkT$ at every finite density, within the premises.

The second bound comes from the ground state. At given $n$, filling the lowest levels up to the Fermi energy $E_F$ gives the lowest possible energy. From the count of states above,

$$n=\frac{1}{3\pi^2}\left(\frac{2m_dE_F}{\hbar^2}\right)^{3/2},\qquad \frac{E_F}{kT}=\left(\frac{3\sqrt\pi}{4}\,u\right)^{2/3}.\tag{8}$$

The number of states below $E$ grows as $E^{3/2}$, so the mean energy of the filled levels is

$$\frac{\int_0^{E_F}E^{3/2}dE}{\int_0^{E_F}E^{1/2}dE}=\frac35E_F.$$

By (6), the pressure at any temperature is then at least $\tfrac25nE_F$. Here $E_F$ depends on density alone, whereas $\mu$ depends on temperature too.

## Low density: the virial series

Let $z=e^\eta$ and take $z<1$. The occupation is then a geometric series,

$$\frac{1}{1+e^{x-\eta}}=\sum_{l=1}^\infty(-1)^{l+1}z^le^{-lx}.$$

The sum of the absolute values is integrable with the weight $x^j$, so the series may be integrated term by term. Each term gives $\int_0^\infty x^je^{-lx}dx=\Gamma(j+1)/l^{j+1}$, and for $j=1/2$

$$u=z-\alpha z^2+\beta z^3-\gamma z^4+\dots,\qquad \alpha=2^{-3/2},\quad\beta=3^{-3/2},\quad\gamma=\frac18.\tag{9}$$

This power series has unit slope at $z=0$, so it can be inverted near zero. I insert $z=u+au^2+bu^3+cu^4+\dots$ into (9) and require the coefficients of $u^2$, $u^3$ and $u^4$ to vanish:

$$a-\alpha=0,\qquad b-2\alpha a+\beta=0,\qquad c-\alpha a^2-2\alpha b+3\beta a-\gamma=0.$$

Solving in order,

$$a=\alpha,\qquad b=2\alpha^2-\beta,\qquad c=5\alpha^3-5\alpha\beta+\gamma.$$

The logarithm of $z$ is $\eta$. From $\ln(1+s)=s-s^2/2+s^3/3-\dots$ with $s=au+bu^2+cu^3+\dots$,

$$\eta=\ln u+\sum_{m\ge1}A_mu^m,\tag{10}$$

where the first three coefficients are

$$A_1=a=\alpha,$$

$$A_2=b-\frac{a^2}{2}=\frac32\alpha^2-\beta,$$

$$A_3=c-ab+\frac{a^3}{3}=\frac{10}{3}\alpha^3-4\alpha\beta+\gamma.$$

Their values are 0.354, −0.00495 and 1.48 × 10⁻⁴.

The pressure needs no second inversion. At constant temperature, (7) reads $dP=n\,kT\,d\eta$, and differentiating (10) gives $d\eta=\left(1/u+\sum_m mA_mu^{m-1}\right)du$. With $n=N_cu$ and $P=0$ at $u=0$,

$$P=N_ckT\int_0^u\left(1+\sum_{m\ge1}mA_mv^m\right)dv.$$

Integrating term by term and using $N_cu=n$,

$$\boxed{P=nkT\left[1+\sum_{m\ge1}\frac{m}{m+1}A_mu^m\right]=nkT\left[1+\frac{u}{2^{5/2}}+\dots\right]}\tag{11}$$

The first correction is $A_1/2=2^{-5/2}$. It is positive although the carriers exert no forces on each other in this model: it comes from the Pauli principle, through the unit term in the denominator of $f$. By (6), the mean energy is $\tfrac32kT$ times the same bracket.

The derivation establishes (11) for sufficiently small $u$. At the densities of your plasma I will test the truncated series against the integrals.

## High density: the degenerate form

Now let $\eta$ be large and positive. Write $H(x)=x^{j+1}/\Gamma(j+2)$, whose derivative is $x^j/\Gamma(j+1)$. Integration by parts gives

$$F_j(\eta)=\int_0^\infty H(x)\left(-\frac{\partial f}{\partial x}\right)dx,\qquad -\frac{\partial f}{\partial x}=\frac{1}{4\cosh^2[(x-\eta)/2]}.$$

The boundary terms vanish because $H(0)=0$ and $f$ decays exponentially. The weight is even about $x=\eta$, and its integral over the whole line is unity.

Set $x=\eta+y$. The region $|y|>\eta/2$ contributes terms that are exponentially small in $\eta$. For $|y|<\eta/2$, expand $H$ about $\eta$. Odd powers of $y$ cancel by symmetry, and the fourth-order remainder is smaller than $H(\eta)$ by a factor of order $\eta^{-4}$. The second-order term needs

$$\int_{-\infty}^{\infty}\frac{y^2\,dy}{4\cosh^2(y/2)}=\frac{\pi^2}{3}.$$

Half of this multiplies $H''(\eta)$, so

$$F_j(\eta)=\frac{\eta^{j+1}}{\Gamma(j+2)}\left[1+\frac{\pi^2}{6}\,\frac{j(j+1)}{\eta^2}+O(\eta^{-4})\right].\tag{12}$$

For the two integrals in (6), the coefficients of $\eta^{-2}$ are $\pi^2/8$ at $j=1/2$ and $5\pi^2/8$ at $j=3/2$. Since $\Gamma(7/2)=\tfrac52\Gamma(5/2)$, their ratio is

$$\frac{F_{3/2}}{F_{1/2}}=\frac25\,\eta\left[1+\frac{\pi^2}{2\eta^2}+O(\eta^{-4})\right].$$

It remains to replace $\eta$ by the density. Let $\varepsilon=E_F/kT$. Equation (8) says $u=\varepsilon^{3/2}/\Gamma(5/2)$, and comparison with (12) for $j=1/2$ gives

$$\varepsilon^{3/2}=\eta^{3/2}\left[1+\frac{\pi^2}{8\eta^2}+\dots\right],\qquad \eta=\varepsilon\left[1-\frac{\pi^2}{12\varepsilon^2}+\dots\right].$$

The two corrections to the ratio combine as $-\pi^2/12+\pi^2/2=5\pi^2/12$. Therefore

$$\boxed{P=\frac25nE_F\left[1+\frac{5\pi^2}{12}\left(\frac{kT}{E_F}\right)^2+\dots\right]}\tag{13}$$

The mean energy is $\tfrac35E_F$ times the same bracket. The omitted terms in the bracket are of order $(kT/E_F)^4$.

## Your plasma in silicon

Take electrons and holes at equal densities of 10²⁰ cm$^{-3}$, both at 300 K. The model needs two density-of-states masses. I assume 1.1 free-electron masses for the electrons, all valleys included, and 0.8 for the holes, represented by one parabolic band. The numbers below belong to this model.

For each gas I compute $N_c$ or $N_v$ from (1), solve (2) for $\eta$, and evaluate (6). The table sets the resulting ratio beside the truncated forms of (11) and (13).

| Quantity | Electrons | Holes |
|---|---:|---:|
| $N_c$ or $N_v$ (cm$^{-3}$) | 2.90 × 10¹⁹ | 1.80 × 10¹⁹ |
| $u$ | 3.45 | 5.57 |
| $\eta$ | 2.41 | 3.55 |
| $E_F$ (meV) | 71.4 | 98.2 |
| $P/nkT$ from the integrals (6) | 1.58 | 1.90 |
| $P/nkT$ from (11), one correction | 1.61 | 1.98 |
| $P/nkT$ from (11), three corrections | 1.58 | 1.90 |
| $P/nkT$ from (13), as displayed | 1.70 | 1.95 |
| $\langle E\rangle$ (meV) | 61.1 | 73.6 |

With three corrections, the virial form differs from the integrals by 0.029 percent for the electrons and 0.16 percent for the holes. The degenerate form lies above them by 7.9 percent for the electrons and 2.8 percent for the holes. At this density and temperature, the three-correction virial form is therefore the closer of the two.

The grand potentials of the two independent gases add, and so do their pressures:

$$P_{\rm tot}=nkT\left[\left(\frac{F_{3/2}}{F_{1/2}}\right)_e+\left(\frac{F_{3/2}}{F_{1/2}}\right)_h\right].$$

This gives 1.44 MPa, against 0.828 MPa for two classical gases of the same density and temperature.

For the energy of a pair, I add the gap to the two mean energies. The compiled gap of silicon is 1.12 eV at 300 K (Wing 2021), and by the premise of fixed band edges it does not change with density. Each pair then stores 1.25 eV above the filled valence band, of which the kinetic part is 135 meV. Multiplied by the pair density, this is a stored energy of 20.1 J/cm$^3$, with a kinetic share of 10.7 percent.